# Thermoelastic damping of a silicon cantilever and its thickness of greatest loss: test program

```python
# Thermoelastic damping of a flexing cantilever by heat flow across its thickness.
# Result under test: 1/Q = Delta*F(xi), Delta = E alpha^2 T / C,
#   F = 6/xi^2 - 6/xi^3 (sinh xi + sin xi)/(cosh xi + cos xi),
#   xi = b sqrt(omega/(2 chi)), chi = kappa/C; one thickness b maximises it.
# E: isothermal Young modulus, alpha: linear expansion, T: temperature,
# C: heat capacity per volume at fixed axial strain, kappa: heat conductivity,
# b: thickness, L: length, omega: angular frequency, rho: mass density.
# Zener form: F = x/(1+x^2), x = omega*tau, tau = b^2/(pi^2 chi).
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh, solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve
from numpy.polynomial import Legendre

pi = np.pi

# ---------- rough typical silicon values and chosen conditions (SI) ----------
# nu_plane holds for a <110> beam in a (001) wafer; other wafer planes differ.
E, G_shear, nu_plane = 170e9, 80e9, 0.06
E_100 = 130e9
alpha, C, kappa, rho, T = 2.6e-6, 1.7e6, 150.0, 2300.0, 300.0
freq, width, tip = 100e3, 100e-6, 1e-6
omega = 2 * pi * freq
chi = kappa / C
Delta = E * alpha**2 * T / C


def loss_shape(xi):
    return 6/xi**2 - 6/xi**3 * (np.sinh(xi) + np.sin(xi)) / (np.cosh(xi) + np.cos(xi))


def zener_shape(xi):
    x = 2 * xi**2 / pi**2
    return x / (1 + x**2)


def heat_fd(xi, n=2000):
    """Finite-difference heat flow across the beam; lengths in units of b."""
    h = 1 / n
    z = (np.arange(n) + 0.5) * h - 0.5
    rate = 2j * xi**2
    band = np.zeros((3, n), complex)
    band[0, 1:] = band[2, :-1] = -1 / h**2
    band[1] = rate + 2 / h**2
    band[1, 0] -= 1 / h**2
    band[1, -1] -= 1 / h**2
    theta = solve_banded((1, 1), band, rate * z)
    return theta, (12 * h * np.sum(z * theta)).imag


# ---------- relaxation strength from adiabatic and isothermal moduli ----------
C_stress = C + E * alpha**2 * T
beam = np.linalg.solve([[1, alpha], [alpha * E, C_stress / T]], [1, 0])
assert abs((beam[0] - 1) / Delta - 1) < 1e-6
plate_matrix = [[1, -nu_plane, alpha], [-nu_plane, 1, alpha],
                [alpha * E, alpha * E, C_stress / T]]
plate = np.linalg.solve(plate_matrix, [1, 0, 0])
plate_iso = 1 / (1 - nu_plane**2)
plate_factor = (1 + nu_plane) / (1 - nu_plane)
assert abs((plate[0] / plate_iso - 1) / (Delta * plate_factor) - 1) < 2e-3

# ---------- loss function against heat flow, entropy and mode sum ----------
odd = 2 * np.arange(600) + 1.0
mode_weight = 96 / (pi * odd)**4
for xi in (0.3, 1.0, 2.2, 4.0, 10.0):
    F = loss_shape(xi)
    assert abs(heat_fd(xi)[1] / F - 1) < 1e-4
    q = (1 + 1j) * xi
    entropy = quad(lambda z: abs(1 - np.cosh(q*z) / np.cosh(q/2))**2, -0.5, 0.5)[0]
    assert abs(12 * entropy / (2 * xi**2) / F - 1) < 1e-7
    xn = 2 * xi**2 / (pi * odd)**2
    assert abs(np.sum(mode_weight * pi**0 * xn / (1 + xn**2)) / F - 1) < 1e-6
assert abs(loss_shape(0.05) / (0.05**2 / 5) - 1) < 1e-3
assert abs(loss_shape(300.0) / (6 / 300.0**2) - 1) < 5e-3

# ---------- one and only one maximum ----------


def slope(x):
    u = (x / odd**2)**2
    return np.sum(odd**-6 * (1 - u) / (1 + u)**2)


x_grid = np.logspace(-3, 4, 3000)
signs = np.sign([slope(x) for x in x_grid])
assert np.count_nonzero(np.diff(signs)) == 1
beyond = x_grid[x_grid >= np.sqrt(3)]
tail_bound = 0.25 * (beyond**-2 + beyond**-1.5 / 6)
assert np.all(tail_bound < beyond * (beyond**2 - 1) / (1 + beyond**2)**2)
hump = minimize_scalar(lambda x: -x*(1 - x*x)/(1 + x*x)**2, bounds=(0, 1), method="bounded")
assert abs(-hump.fun - 0.25) < 1e-8
x_star = brentq(slope, 0.9, 1.7, xtol=1e-13)
x_estimate = 1 + 2 * (pi**6 / 960 - 1)
assert abs(x_star - x_estimate) < 2e-4
xi_star = pi * np.sqrt(x_star / 2)
fd_peak = minimize_scalar(lambda s: -heat_fd(s)[1], bounds=(1.5, 3),
                          method="bounded", options={"xatol": 1e-7})
assert abs(fd_peak.x / xi_star - 1) < 1e-4
F_star = loss_shape(xi_star)
b_star = pi * np.sqrt(chi * x_star / omega)
b_zener = pi * np.sqrt(chi / omega)
tau = b_star**2 / (pi**2 * chi)
inverse_Q = Delta * F_star

# ---------- complex eigenfrequency of the damped beam ----------
w = omega + 0j
for _ in range(30):
    qb = b_star * np.sqrt(1j * w / chi)
    w = omega * np.sqrt(1 + Delta * (1 - 12/qb**2 + 24*np.tanh(qb/2)/qb**3))
assert abs(2 * w.imag / w.real / inverse_Q - 1) < 1e-3

# ---------- cantilever length, mode shape, shear and rotary inertia ----------
lam = brentq(lambda s: 1 + np.cos(s) * np.cosh(s), 1.5, 2.5, xtol=1e-13)
mix = (np.cosh(lam) + np.cos(lam)) / (np.sinh(lam) + np.sin(lam))


def deflection(s):
    return np.cosh(lam*s) - np.cos(lam*s) - mix*(np.sinh(lam*s) - np.sin(lam*s))


def curvature(s):
    return np.cosh(lam*s) + np.cos(lam*s) - mix*(np.sinh(lam*s) + np.sin(lam*s))


def beam_length(b):
    return lam * np.sqrt(b * np.sqrt(E / (12 * rho)) / omega)


def ritz_lambda4(r2, shear_ratio):
    """Lowest scaled squared frequency with shear and rotary inertia.
    r2 = b^2/(12 L^2), shear_ratio = E/(shear coefficient * G_shear)."""
    node, wt = np.polynomial.legendre.leggauss(24)
    s, wt = (node + 1) / 2, wt / 2
    ident = Legendre.identity(domain=[0, 1])
    funcs = [ident * Legendre.basis(j, domain=[0, 1]) for j in range(8)]
    f = np.array([p(s) for p in funcs])
    d = np.array([p.deriv()(s) for p in funcs])
    ff, dd, df = (f*wt) @ f.T, (d*wt) @ d.T, (d*wt) @ f.T
    stiff = 1 / (r2 * shear_ratio)
    K = np.block([[stiff*dd, -stiff*df], [-stiff*df.T, dd + stiff*ff]])
    M = np.block([[ff, 0*ff], [0*ff, r2*ff]])
    return 1 / eigh(M, K, eigvals_only=True)[-1]


shear_ratio = E / (5/6 * G_shear)
assert abs(ritz_lambda4(1e-6, shear_ratio) / lam**4 - 1) < 2e-4
L_star = beam_length(b_star)
thick_shift = np.sqrt(ritz_lambda4(b_star**2/(12*L_star**2), shear_ratio) / lam**4) - 1

# ---------- temperature swing for the chosen tip amplitude ----------
K_clamp = tip * (lam / L_star)**2 * curvature(0.0) / deflection(1.0)
strain = K_clamp * b_star / 2
swing_adiabatic = E * alpha * T / C * strain
qb = (1 + 1j) * xi_star
surface = abs(0.5 - np.tanh(qb/2) / qb)
assert abs(abs(heat_fd(xi_star)[0][-1]) / surface - 1) < 1e-3
swing = swing_adiabatic * 2 * surface

# ---------- heat flow along the beam ----------
s_mid = (np.arange(6000) + 0.5) / 6000
phi = curvature(s_mid)
order = np.arange(600)
k_cold, k_free = (order + 0.5) * pi, order * pi
p_cold = 2 * (np.sin(np.outer(k_cold, s_mid)) @ phi / 6000)**2 / np.mean(phi**2)
p_free = 2 * (np.cos(np.outer(k_free, s_mid)) @ phi / 6000)**2 / np.mean(phi**2)
p_free[0] /= 2


def loss_2d(b, k_scaled, p):
    n = odd[:12, None]
    rate = chi * ((n * pi / b)**2 + (k_scaled / beam_length(b))**2)
    x = omega / rate
    return np.sum(96 / (pi * n)**4 * p * x / (1 + x**2))


def second_difference(n, h, first):
    main = np.full(n, -2.0)
    main[0], main[-1] = first, -1.0
    return diags([np.ones(n-1), main, np.ones(n-1)], [-1, 0, 1]) / h**2


def loss_2d_fd(first, nx=800, nz=24):
    hx, hz = L_star / b_star / nx, 1 / nz
    z = (np.arange(nz) + 0.5) * hz - 0.5
    c = curvature((np.arange(nx) + 0.5) / nx)
    lap = (kron(identity(nx), second_difference(nz, hz, -1.0))
           + kron(second_difference(nx, hx, first), identity(nz)))
    rate = 2j * xi_star**2
    source = np.outer(c, z).ravel()
    theta = spsolve((rate * identity(nx*nz) - lap).tocsc(), rate * source)
    return (12 * hz * np.sum(source * theta)).imag / np.sum(c**2)


F_cold, F_free = loss_2d(b_star, k_cold, p_cold), loss_2d(b_star, k_free, p_free)
assert abs(loss_2d_fd(-3.0) / F_cold - 1) < 6e-3
assert abs(loss_2d_fd(-1.0) / F_free - 1) < 6e-3
cold_peak = minimize_scalar(lambda r: -loss_2d(r*b_star, k_cold, p_cold),
                            bounds=(0.6, 1.6), method="bounded")
b_cold = cold_peak.x * b_star

# ---------- gas damping by free molecules, specular reflection ----------


def side_pressure(u):
    return quad(lambda v: 2*(v+u)**2*np.exp(-v*v/2)/np.sqrt(2*pi), -u, 12)[0]


assert abs((side_pressure(1e-3)-side_pressure(-1e-3))/1e-3*np.sqrt(2*pi)/8 - 1) < 1e-4
pressure = 0.01 * sc.torr
m_gas, d_gas = 28 * sc.atomic_mass, 0.37e-9
drag = 8 * pressure * np.sqrt(m_gas / (2 * pi * sc.k * T))
Q_gas = omega * rho * b_star / drag
gas_path = sc.k * T / (np.sqrt(2) * pi * d_gas**2 * pressure)

# ---------- sound radiated into an unbounded solid (full space, order of size) ----------
# A chip much thinner than the shear wavelength acts as a plate instead, and its
# support-limited Q can be near or below the thermoelastic Q.


def resonant_part(c, eta=1e-3):
    g = lambda k: k*k*eta / ((c*c*k*k - 1)**2 + eta**2)
    return (quad(g, 0, 2/c, points=[1/c], limit=400)[0]
            + quad(g, 2/c, np.inf)[0]) / (2 * pi**2)


mode_sum = resonant_part(1.7) / 3 + 2 * resonant_part(1.0) / 3
assert abs(mode_sum / ((1/1.7**3 + 2) / (12 * pi)) - 1) < 3e-3
shape = deflection(s_mid)
assert abs(np.mean(shape) / (2 * mix / lam) - 1) < 1e-5
slowness = (rho / E)**1.5 + 2 * (rho / G_shear)**1.5
Q_support = (12*pi*np.mean(shape**2)
             / (omega**3 * b_star * width * L_star * np.mean(shape)**2 * slowness))

# ---------- phonon path and use at 400 K (rough values) ----------
grey_path = 3 * kappa / (C * np.sqrt(E / rho))
long_path = 1e-6
T_hot, kappa_hot, C_hot, alpha_hot = 400.0, 100.0, 1.8e6, 3.2e-6
b_hot = pi * np.sqrt(kappa_hot / C_hot * x_star / omega)
loss_hot = E * alpha_hot**2 * T_hot / C_hot * F_star
xi_hot = b_star * np.sqrt(omega * C_hot / (2 * kappa_hot))
loss_hot_same = E * alpha_hot**2 * T_hot / C_hot * loss_shape(xi_hot)

um = 1e6
print(f"Input E <110>, E <100>: {E/1e9:.0f}, {E_100/1e9:.0f} GPa")
print(f"Input shear modulus: {G_shear/1e9:.0f} GPa; in-plane Poisson ratio: {nu_plane}")
print(f"Input expansion: {alpha*1e6:.1f} ppm/K; T: {T:.0f} K")
print(f"Input heat capacity: {C/1e6:.1f} J/(cm3 K)")
print(f"Input conductivity: {kappa/100:.1f} W/(cm K)")
print(f"Input density: {rho/1000:.1f} g/cm3")
print(f"Input frequency: {freq/1e3:.0f} kHz; width: {width*um:.0f} um")
print(f"Heat diffusivity: {chi*1e4:.4f} cm2/s")
print(f"Relaxation strength Delta: {Delta:.4e}")
print(f"First mode weight: {mode_weight[0]:.5f}")
print(f"Peak omega*tau: {x_star:.5f}; estimate: {x_estimate:.5f}")
print(f"Peak xi: {xi_star:.4f}; peak F: {F_star:.5f}")
print(f"Thickness of greatest loss: {b_star*um:.2f} um = {b_star*1e10:.4g} angstrom")
print(f"Zener thickness: {b_zener*um:.2f} um")
print(f"Relaxation time at peak: {tau*1e6:.4f} us")
print(f"Peak 1/Q: {inverse_Q:.4e}; Q: {1/inverse_Q:.0f}")
print(f"Zener peak 1/Q: {Delta/2:.4e}; Q: {2/Delta:.0f}")
print(f"Cantilever root lambda: {lam:.5f}")
print(f"Length at peak: {L_star*um:.1f} um; L/b: {L_star/b_star:.2f}")
for b in (10e-6, 20e-6, 40e-6, 80e-6):
    xi = b * np.sqrt(omega / (2 * chi))
    print(f"b {b*um:.0f} um: L {beam_length(b)*um:.0f} um, 1/Q full "
          f"{Delta*loss_shape(xi):.3e}, Zener {Delta*zener_shape(xi):.3e}")
print(f"Tip amplitude: {tip*um:.0f} um; clamp surface strain: {strain:.3e}")
print(f"Surface swing, adiabatic: {swing_adiabatic*1e3:.2f} mK; actual: {swing*1e3:.2f} mK")
print(f"Insulated clamp, loss change at thickness of greatest loss: {100*(F_free/F_star-1):.2f} %")
print(f"Cold clamp, loss change at that thickness (differs at others): {100*(F_cold/F_star-1):.2f} %")
print(f"Cold clamp, best thickness: {b_cold*um:.2f} um")
print(f"Shear and rotary inertia, frequency change: {100*thick_shift:.2f} %")
print(f"No sideways bending (cube-face wafer, beam along face diagonal), loss factor: {plate_factor:.3f}")
print(f"Beam along <100>, loss factor: {E_100/E:.3f}")
print(f"Grey phonon path: {grey_path*1e9:.0f} nm")
print(f"Sample phonon path (rough input; a sizeable share of heat travels on longer ones): {long_path*um:.0f} um; over b: {long_path/b_star:.3f}")
print(f"Input at {T_hot:.0f} K: {kappa_hot/100:.1f} W/(cm K), {C_hot/1e6:.1f} J/(cm3 K), "
      f"{alpha_hot*1e6:.1f} ppm/K")
print(f"At {T_hot:.0f} K: best thickness {b_hot*um:.2f} um, peak 1/Q {loss_hot:.3e}")
print(f"At {T_hot:.0f} K, thickness kept: 1/Q {loss_hot_same:.3e}")
print(f"Gas: {pressure/sc.torr:.2f} Torr, mass {m_gas/sc.atomic_mass:.0f} u, "
      f"diameter {d_gas*1e9:.2f} nm")
print(f"Gas mean free path: {gas_path*1e3:.1f} mm; gas-limited Q: {Q_gas:.2e}")
print(f"Support-limited Q for an unbounded solid, not a thin chip (order of size): {Q_support:.0e}")
print("PASS")
```

Printed output:

```
Input E <110>, E <100>: 170, 130 GPa
Input shear modulus: 80 GPa; in-plane Poisson ratio: 0.06
Input expansion: 2.6 ppm/K; T: 300 K
Input heat capacity: 1.7 J/(cm3 K)
Input conductivity: 1.5 W/(cm K)
Input density: 2.3 g/cm3
Input frequency: 100 kHz; width: 100 um
Heat diffusivity: 0.8824 cm2/s
Relaxation strength Delta: 2.0280e-04
First mode weight: 0.98553
Peak omega*tau: 1.00281; estimate: 1.00289
Peak xi: 2.2246; peak F: 0.49418
Thickness of greatest loss: 37.28 um = 3.728e+05 angstrom
Zener thickness: 37.23 um
Relaxation time at peak: 1.5960 us
Peak 1/Q: 1.0022e-04; Q: 9978
Zener peak 1/Q: 1.0140e-04; Q: 9862
Cantilever root lambda: 1.87510
Length at peak: 719.6 um; L/b: 19.30
b 10 um: L 373 um, 1/Q full 1.437e-05, Zener 1.456e-05
b 20 um: L 527 um, 1/Q full 5.333e-05, Zener 5.403e-05
b 40 um: L 745 um, 1/Q full 9.924e-05, Zener 1.004e-04
b 80 um: L 1054 um, 1/Q full 4.241e-05, Zener 4.195e-05
Tip amplitude: 1 um; clamp surface strain: 1.266e-04
Surface swing, adiabatic: 9.87 mK; actual: 5.76 mK
Insulated clamp, loss change at thickness of greatest loss: -0.00 %
Cold clamp, loss change at that thickness (differs at others): -2.99 %
Cold clamp, best thickness: 38.06 um
Shear and rotary inertia, frequency change: -0.18 %
No sideways bending (cube-face wafer, beam along face diagonal), loss factor: 1.128
Beam along <100>, loss factor: 0.765
Grey phonon path: 31 nm
Sample phonon path (rough input; a sizeable share of heat travels on longer ones): 1 um; over b: 0.027
Input at 400 K: 1.0 W/(cm K), 1.8 J/(cm3 K), 3.2 ppm/K
At 400 K: best thickness 29.58 um, peak 1/Q 1.912e-04
At 400 K, thickness kept: 1/Q 1.725e-04
Gas: 0.01 Torr, mass 28 u, diameter 0.37 nm
Gas mean free path: 5.1 mm; gas-limited Q: 3.78e+06
Support-limited Q for an unbounded solid, not a thin chip (order of size): 8e+06
PASS
```
